# Sign reversal of the cubic field response in a quartic Landau ferroelectric: a program that tests the result

```python
"""
Cubic field response of a quartic Landau ferroelectric.

Free-energy density G = a P^2/2 + b P^4/4 - E P, a = a0 (T - Tc), b > 0.
On the stable branch P = P0 + chi E + chi2 E^2 + chi3 E^3 + ...
Result under test:  chi3 = -b chi^4 above Tc,  chi3 = +8 b chi^4 below Tc
(one domain, each chi taken in its own phase).
P: polarization, E: field, chi = dP/dE at E = 0 in F/m.
Coefficients are measured by following the root P(E) of the equation of
state on a circle in the complex E plane and Fourier transforming it.
"""
import numpy as np
from scipy.constants import epsilon_0, k as k_B
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

KV_CM = 1.0e5       # V/m in one kV/cm
UC_CM2 = 1.0e-2     # C/m^2 in one uC/cm^2
CUBIC_UNIT = UC_CM2 / KV_CM**3


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


def scaled_series(force, stiffness, p_start, radius, n=64):
    """Taylor coefficients of P(E), the k-th multiplied by radius**k."""
    circle = radius * np.exp(2j * np.pi * np.arange(n) / n)
    p = np.full(n, p_start, dtype=complex)
    for s in np.linspace(0.02, 1.0, 50):
        for _ in range(6):
            p = p - (force(p) - s * circle) / stiffness(p)
    assert np.max(abs(force(p) - circle)) < 1e-9 * radius
    return (np.fft.fft(p) / n).real


def response(force, stiffness, p_start, radius):
    """P0, chi, chi2, chi3 measured from the equation of state."""
    c = scaled_series(force, stiffness, p_start, radius)
    return c[:4] / radius ** np.arange(4)


def landau(a, b, c=0.0):
    return (lambda p: a * p + b * p**3 + c * p**5,
            lambda p: a + 3 * b * p**2 + 5 * c * p**4)


def limit_field(a, b):
    return 2 * abs(a) ** 1.5 / (3 * np.sqrt(3 * b))


def quartic_response(a, b, sign=1):
    p0 = sign * np.sqrt(-a / b) if a < 0 else 0.0
    return response(*landau(a, b), p0, 0.4 * limit_field(a, b))


# Rough parameters in the regime of lead germanate
Tc = 450.0                    # K
curie_constant = 1.2e4        # K
b = 6.0e11                    # V m^5/C^3
distance = 5.0                # K from Tc
E0 = 0.2 * KV_CM              # drive amplitude
c6 = 1.0e14                   # V m^9/C^5, allowance for a P^6 term
heat_capacity = 2.4e6         # J/(m^3 K)
eps_background = 20.0
a0 = 1 / (epsilon_0 * curie_constant)
a_up, a_dn = a0 * distance, -a0 * distance
P0 = np.sqrt(-a_dn / b)
Ec = limit_field(a_dn, b)

# Equilibrium polarization and limit field of uniform switching from direct
# minimization
found = minimize_scalar(lambda p: a_dn * p**2 / 2 + b * p**4 / 4,
                        bounds=(0, 3 * P0), method="bounded",
                        options={"xatol": 1e-11})
assert close(found.x, P0, 1e-5)
found = minimize_scalar(landau(a_dn, b)[0], bounds=(0, P0),
                        method="bounded", options={"xatol": 1e-11})
assert close(-found.fun, Ec, 1e-8)

# Main law for the example and for unrelated parameter values
for a_mag, b_any in [(a_up, b), (1.0, 1.0), (0.3, 7.0), (20.0, 0.05)]:
    up = quartic_response(a_mag, b_any)
    dn = quartic_response(-a_mag, b_any)
    assert close(up[1], 1 / a_mag, 1e-9)
    assert close(dn[1], 1 / (2 * a_mag), 1e-9)
    assert abs(up[2]) * limit_field(a_mag, b_any) < 1e-9 * up[1]
    assert close(dn[2], -3 * b_any * dn[0] * dn[1]**3, 1e-8)
    assert close(up[3], -b_any * up[1]**4, 1e-8)
    assert close(dn[3], 8 * b_any * dn[1]**4, 1e-8)
    assert close(dn[3] / up[3], -0.5, 1e-8)
up, dn = quartic_response(a_up, b), quartic_response(a_dn, b)

# Divergence with inverse fourth power of the distance from Tc
for a_side, ref in [(a_up, up), (a_dn, dn)]:
    half = quartic_response(a_side / 2, b)
    assert close(np.log2(half[3] / ref[3]), 4.0, 1e-7)

# Origin of the factor 8: keep only one nonlinear restoring term at a time
A, B = 2 * abs(a_dn), 3 * b * P0
only_quadratic = response(lambda p: A * p + B * p**2,
                          lambda p: A + 2 * B * p, 0.0, 0.3 * Ec)
only_cubic = response(lambda p: A * p + b * p**3,
                      lambda p: A + 3 * b * p**2, 0.0, 0.3 * Ec)
share_quadratic = only_quadratic[3] / (b * dn[1]**4)
share_cubic = only_cubic[3] / (b * dn[1]**4)
assert close(share_quadratic, 9.0, 1e-8)
assert close(share_cubic, -1.0, 1e-8)

# Radius of convergence from high-order coefficients (square-root endings)
R = 0.8 * Ec
s = scaled_series(*landau(a_dn, b), P0, R, n=512)
m = 60
radius_dn = R * abs(s[m] / s[m + 1]) * (m - 0.5) / (m + 1)
s = scaled_series(*landau(a_up, b), 0.0, R, n=512)
m = 61
radius_up = R * np.sqrt(abs(s[m] / s[m + 2]) * (m - 0.5) * (m + 0.5)
                        / ((m + 1) * (m + 2)))
assert close(radius_dn, Ec, 0.01) and close(radius_up, Ec, 0.01)

# Two kinds of domain in the same field, with fixed walls parallel to the
# polar axis
fraction = 0.7
mixed = fraction * dn + (1 - fraction) * quartic_response(a_dn, b, -1)
assert close(mixed[3], dn[3], 1e-8)
assert close(mixed[2], (2 * fraction - 1) * dn[2], 1e-8)


# Observables from the complete equation of state on the real field axis
def follow(a, field):
    force, stiffness = landau(a, b)
    p = np.full(np.shape(field), P0 if a < 0 else 0.0)
    for _ in range(30):
        p = p - (force(p) - field) / stiffness(p)
    assert np.max(abs(force(p) - field)) < 1e-8 * E0
    return p, 1 / stiffness(p)


phase = 2 * np.pi * np.arange(128) / 128
third, third_lead, mean_change, slope_change = [], [], [], []
for a_side, coef in [(a_up, up), (a_dn, dn)]:
    p, _ = follow(a_side, E0 * np.cos(phase))
    third.append(2 * np.fft.fft(p)[3].real / 128)
    third_lead.append(coef[3] * E0**3 / 4)
    assert close(third[-1], third_lead[-1], 0.03)  # next order in the field
    _, slopes = follow(a_side, np.array([E0, -E0]))
    slope_change.append(slopes / coef[1] - 1)
    mean_change.append(np.mean(slopes) / coef[1] - 1)
    assert close(mean_change[-1], 3 * coef[3] * E0**2 / coef[1], 0.06)
assert mean_change[0] < 0 < mean_change[1]
assert slope_change[1][0] < 0 < slope_change[1][1]
assert min(abs(slope_change[1])) > abs(mean_change[1])

# Neglected effect 1: sixth-power term
up6 = response(*landau(a_up, b, c6), 0.0, 0.3 * Ec)
assert close(up6[3], -b * up6[1]**4, 1e-8)
P6 = np.sqrt((-b + np.sqrt(b**2 - 4 * c6 * a_dn)) / (2 * c6))
dn6 = response(*landau(a_dn, b, c6), P6, 0.3 * Ec)
factor6 = dn6[3] / (b * dn6[1]**4)
r = c6 * P6**2 / b
assert close(factor6, 9 * (1 + 10*r/3)**2 / (1 + 2*r) - 1 - 10*r, 1e-8)
a_room = a0 * (300.0 - Tc)
P_room = np.sqrt((-b + np.sqrt(b**2 - 4 * c6 * a_room)) / (2 * c6))

# Neglected effect 2: adiabatic drive, temperature follows P at fixed entropy
adiabatic = []
for T0, p_start, law in [(Tc + distance, 0.0, -1), (Tc - distance, P0, 8)]:
    def temp(p):
        return T0 * np.exp(a0 * (p**2 - p_start**2) / (2 * heat_capacity))

    def force_s(p):
        return a0 * (temp(p) - Tc) * p + b * p**3

    def stiffness_s(p):
        return (a0 * (temp(p) - Tc) + a0**2 * p**2 * temp(p) / heat_capacity
                + 3 * b * p**2)
    coef = response(force_s, stiffness_s, p_start, 0.3 * Ec)
    g = T0 * a0**2 / (2 * heat_capacity)
    # tolerance: terms beyond first order in the temperature change
    assert close(coef[3], law * (b + g) * coef[1]**4, 1e-3)
    adiabatic.append(coef)
change_s = [adiabatic[0][3] / up[3] - 1, adiabatic[1][3] / dn[3] - 1]


# Neglected effect 3: fluctuations, drift of b between a and 2a above Tc
def loop_difference(ratio):
    """Dimensionless mode sum; ratio = depolarizing stiffness / a."""
    def shell(x):
        def ring(u):
            w = 1 + x**2 + ratio * u**2
            return 1 / w**2 - 1 / (w + 1)**2
        return x**2 * quad(ring, 0, 1, epsabs=0, epsrel=1e-7, limit=200)[0]
    return quad(shell, 0, np.inf, epsrel=1e-5, limit=200)[0] / (2 * np.pi**2)


def loop_limit(ratio):
    return np.log(2) / (16 * np.pi * np.sqrt(ratio))


depolarizing = 1 / (epsilon_0 * eps_background)
ratio = depolarizing / a_up
loop = loop_difference(ratio)
error_near = abs(loop / loop_limit(ratio) - 1)
error_far = abs(loop_difference(1e4) / loop_limit(1e4) - 1)
assert error_far < 0.01 and error_far < error_near < 0.15
drift = {}
for length_nm in (0.5, 1.0):
    kappa = (length_nm * 1e-9)**2 * a0 * Tc
    drift[length_nm] = (9 * b * k_B * Tc * loop
                        / (np.sqrt(a_up) * kappa**1.5))

print(f"Tc = {Tc:.0f} K, Curie constant = {curie_constant:.0f} K")
print(f"a0 = {a0:.4e} V m/(C K)")
print(f"b = {b:.2e} V m^5/C^3")
print(f"distance from Tc = {distance:.1f} K, |a| = {a_up:.4e} V m/C")
print(f"P0 below = {P0/UC_CM2:.4f} uC/cm2")
print(f"limit field Ec = {Ec/KV_CM:.4f} kV/cm")
print(f"Ec from series, above = {radius_up/KV_CM:.4f} kV/cm")
print(f"Ec from series, below = {radius_dn/KV_CM:.4f} kV/cm")
print(f"chi above = {up[1]:.4e} F/m, chi/eps0 = {up[1]/epsilon_0:.1f}")
print(f"chi below = {dn[1]:.4e} F/m, chi/eps0 = {dn[1]/epsilon_0:.1f}")
print(f"chi2 below = {dn[2]:.4e} C/V^2")
print(f"chi3 above = {up[3]:.4e} C m/V^3")
print(f"chi3 below = {dn[3]:.4e} C m/V^3")
print(f"chi3 above = {up[3]/CUBIC_UNIT:.5f} uC/cm2 per (kV/cm)^3")
print(f"chi3 below = {dn[3]/CUBIC_UNIT:.5f} uC/cm2 per (kV/cm)^3")
print(f"chi3/(b chi^4) above = {up[3]/(b*up[1]**4):.6f}")
print(f"chi3/(b chi^4) below = {dn[3]/(b*dn[1]**4):.6f}")
print(f"share of quadratic term = {share_quadratic:.6f}")
print(f"share of cubic term = {share_cubic:.6f}")
print(f"chi3 below / chi3 above = {dn[3]/up[3]:.6f}")
print(f"drive amplitude = {E0/KV_CM:.2f} kV/cm, E0/Ec = {E0/Ec:.4f}")
for i, name in enumerate(("above", "below")):
    print(f"third harmonic {name}, cubic estimate = "
          f"{third_lead[i]/UC_CM2:.4e} uC/cm2")
    print(f"third harmonic {name}, full = {third[i]/UC_CM2:.4e} uC/cm2")
    print(f"mean slope change at +-E0, {name} = {100*mean_change[i]:.3f} %")
print(f"slope change below, E0 along P0 = {100*slope_change[1][0]:.2f} %")
print(f"slope change below, E0 against P0 = {100*slope_change[1][1]:.2f} %")
print(f"P^6 allowance c = {c6:.1e} V m^9/C^5, r = {r:.5f}")
print(f"P at 300 K with P^6 term = {P_room/UC_CM2:.2f} uC/cm2")
print(f"factor 8 becomes, with P^6 term = {factor6:.3f}")
print(f"heat capacity = {heat_capacity:.1e} J/(m^3 K)")
print(f"g/b below = {g/b:.5f}")
print(f"adiabatic change of chi3 above = {100*change_s[0]:.2f} %")
print(f"adiabatic change of chi3 below = {100*change_s[1]:.2f} %")
print(f"background permittivity = {eps_background:.0f}, D/a = {ratio:.1f}")
for length_nm, value in drift.items():
    print(f"fall of b at fixed k_B T, 10 K to 5 K above, gradient length "
          f"{length_nm:.1f} nm = {100*value:.2f} %")
print("all tests passed")
```

Running it gives:

```
Tc = 450 K, Curie constant = 12000 K
a0 = 9.4117e+06 V m/(C K)
b = 6.00e+11 V m^5/C^3
distance from Tc = 5.0 K, |a| = 4.7059e+07 V m/C
P0 below = 0.8856 uC/cm2
limit field Ec = 1.6041 kV/cm
Ec from series, above = 1.6041 kV/cm
Ec from series, below = 1.6041 kV/cm
chi above = 2.1250e-08 F/m, chi/eps0 = 2400.0
chi below = 1.0625e-08 F/m, chi/eps0 = 1200.0
chi2 below = -1.9121e-14 C/V^2
chi3 above = -1.2235e-19 C m/V^3
chi3 below = 6.1173e-20 C m/V^3
chi3 above = -0.01223 uC/cm2 per (kV/cm)^3
chi3 below = 0.00612 uC/cm2 per (kV/cm)^3
chi3/(b chi^4) above = -1.000000
chi3/(b chi^4) below = 8.000000
share of quadratic term = 9.000000
share of cubic term = -1.000000
chi3 below / chi3 above = -0.500000
drive amplitude = 0.20 kV/cm, E0/Ec = 0.1247
third harmonic above, cubic estimate = -2.4469e-05 uC/cm2
third harmonic above, full = -2.4260e-05 uC/cm2
mean slope change at +-E0, above = -0.683 %
third harmonic below, cubic estimate = 1.2235e-05 uC/cm2
third harmonic below, full = 1.2341e-05 uC/cm2
mean slope change at +-E0, below = 0.699 %
slope change below, E0 along P0 = -6.57 %
slope change below, E0 against P0 = 7.97 %
P^6 allowance c = 1.0e+14 V m^9/C^5, r = 0.01291
P at 300 K with P^6 term = 4.25 uC/cm2
factor 8 becomes, with P^6 term = 8.416
heat capacity = 2.4e+06 J/(m^3 K)
g/b below = 0.01369
adiabatic change of chi3 above = 1.40 %
adiabatic change of chi3 below = -4.00 %
background permittivity = 20, D/a = 120.0
fall of b at fixed k_B T, 10 K to 5 K above, gradient length 0.5 nm = 17.76 %
fall of b at fixed k_B T, 10 K to 5 K above, gradient length 1.0 nm = 2.22 %
all tests passed
```
